# How do the quasi-LO and quasi-TO modes of wurtzite GaN follow from $\mathbf q\cdot\varepsilon(\omega)\cdot\mathbf q=0$?

## Question

I am trying to compute how the polar phonon frequencies of wurtzite GaN change as $\mathbf q$ tilts from the $c$ axis into the basal plane. I was told to solve $\mathbf q\cdot\varepsilon(\omega)\cdot\mathbf q=0$ and recover Loudon's quasi-LO and quasi-TO interpolation between the A1 and E1 frequencies. Three things block me. A zero of $\varepsilon$ should mean a longitudinal mode, so I do not see how a TO-like branch can come out. For $\mathbf q\parallel c$ the equation reduces to $\varepsilon_{zz}=0$, which has one root, although there should be two branches. And my quadratic in $\omega^2$ does not factor into anything like an interpolation. Is the interpolation exact, and if not, how large is the error?

## Answer

It is approximate, and the neglected term can be written exactly. The algebra is in atomic units with Gaussian fields, for a harmonic, undamped, non-magnetic, insulating crystal with $q\ll 1/a$. The $c$ axis is $z$, $\theta$ is the angle of $\mathbf q$ from it, and $x=\omega^2$. The index $\alpha$ is $z$ (along $c$) or $p$ (in the plane).

### The polar modes

The cell holds two Ga and two N atoms, each on a threefold axis and a vertical mirror. A tensor that commutes with the threefold rotation has $z$ decoupled and an in-plane block $a\mathbb 1+bJ$ with $J$ antisymmetric, and the mirror reverses $J$, so $b=0$. The Born tensors and $\varepsilon^\infty$ are therefore of the form $\mathrm{diag}(p,p,z)$. The $2_1$ screw along $c$ exchanges the two Ga atoms and the two N atoms and leaves such a tensor unchanged, so like atoms have equal tensors. A rigid translation makes no dipole, so the N tensor is minus the Ga tensor $\mathrm{diag}(Z_p,Z_p,Z_z)$.

The screw also separates displacements in which like atoms move in phase from those in antiphase. Antiphase patterns (2B1, 2E2) have cancelling dipoles. For each direction there are two in-phase patterns. One is the translation, and the other is fixed by leaving the centre of mass at rest: $u_k=\pm\sqrt{\mu/2}\,Q_\alpha/m_k$, plus for Ga and minus for N, with $1/\mu=1/m_{\rm Ga}+1/m_{\rm N}$. The normalisation is $\sum_k m_ku_k^2=\frac\mu2\cdot\frac2\mu Q_\alpha^2=Q_\alpha^2$. The dipole per cell is $Z_\alpha\sqrt{\mu/2}\,(2/\mu)Q_\alpha=z_\alpha Q_\alpha$ with $z_\alpha^2=2Z_\alpha^2/\mu$. Along $z$ this is A1, and in the plane it is the E1 pair.

Let $T_\alpha$ be the squared frequency at zero macroscopic field. The energy $-z_\alpha Q_\alpha E_\alpha$ gives $(T_\alpha-x)Q_\alpha=z_\alpha E_\alpha$. With cell volume $\Omega$, $D_\alpha=\varepsilon^\infty_\alpha E_\alpha+4\pi z_\alpha Q_\alpha/\Omega$, so

$$\varepsilon_\alpha(x)=\varepsilon^\infty_\alpha+\frac{8\pi Z_\alpha^2/\Omega\mu}{T_\alpha-x}=\varepsilon_\alpha^\infty\frac{L_\alpha-x}{T_\alpha-x},\qquad L_\alpha=T_\alpha+\frac{8\pi Z_\alpha^2}{\Omega\mu\,\varepsilon^\infty_\alpha}.$$

The second form puts the first over a common denominator. At $x=0$ it gives the Lyddane-Sachs-Teller relation $\varepsilon_\alpha(0)=\varepsilon^\infty_\alpha L_\alpha/T_\alpha$.

### Where the condition comes from

For a plane wave, Maxwell's curl equations give $\mathbf q\times(\mathbf q\times\mathbf E)=-k\,\varepsilon\mathbf E$ with $k=x/c_0^2$ and $c_0$ the speed of light, that is $[\mathbf q\mathbf q-q^2\mathbb 1+k\varepsilon]\mathbf E=0$. In-plane isotropy allows $\mathbf q=(q_x,0,q_z)$. The $y$ row decouples as $k\varepsilon_p=q^2$, or $T_p-x=x\,\varepsilon_p^\infty(L_p-x)/(c_0q)^2$. For $c_0q\gg\omega$ its phonon root is $x=T_p$ at every angle: the ordinary mode, E1(TO). The $xz$ block has determinant

$$(k\varepsilon_p-q_z^2)(k\varepsilon_z-q_x^2)-q_x^2q_z^2=k^2\varepsilon_p\varepsilon_z-k\,(q_x^2\varepsilon_p+q_z^2\varepsilon_z).$$

Setting it to zero and dividing by $kq^2$,

$$\varepsilon_z(x)\cos^2\theta+\varepsilon_p(x)\sin^2\theta=\frac{x\,\varepsilon_z(x)\varepsilon_p(x)}{(c_0q)^2}.\tag{1}$$

At $\theta=0$ this reads $\varepsilon_z[1-x\varepsilon_p/(c_0q)^2]=0$, and the second factor has a root next to the pole $T_p$, so the right side cannot be dropped where an $\varepsilon_\alpha$ diverges. For $c_0q\gg\omega$ at a fixed angle $0<\theta<90^\circ$, where the roots lie off the poles, the right side drops and $\hat{\mathbf q}\cdot\varepsilon\cdot\hat{\mathbf q}=0$ remains. In that limit $(\hat{\mathbf q}\hat{\mathbf q}-\mathbb 1)\mathbf E\to0$, so $\mathbf E\parallel\mathbf q$. What is longitudinal is the field, and the ionic displacement is free to be nearly transverse.

The same physics as a lattice eigenproblem settles your missing root. With $\mathbf E=E\hat{\mathbf q}$, the condition $\mathbf q\cdot\mathbf D=0$ gives $E=-4\pi\sum_\beta\hat q_\beta z_\beta Q_\beta/(\Omega A)$, where $A=\varepsilon_z^\infty\cos^2\theta+\varepsilon_p^\infty\sin^2\theta$. Inserting this in the equation of motion gives $(T_\alpha-x)Q_\alpha+y_\alpha\sum_\beta y_\beta Q_\beta=0$ with $y_\alpha=z_\alpha\hat q_\alpha\sqrt{4\pi/\Omega A}$. The term $y_\alpha y_\beta$ depends on the direction of $\mathbf q$ however small $q$ is, which is the non-analytic long-range part of the dynamical matrix. Its kernel $4\pi q_aq_b/(\Omega\,\mathbf q\cdot\varepsilon^\infty\cdot\mathbf q)$ is the $q\to0$ limit of the zero-reciprocal-vector term of the Ewald dipole lattice sum, which at finite $q$ is this kernel times $e^{-\mathbf q\cdot\varepsilon^\infty\cdot\mathbf q/4\eta^2}$, with $\eta$ the splitting parameter. The numerical check tests this with an anisotropic test tensor. At the chosen $q=0.35$ Å⁻¹ and $\eta=1$ Å⁻¹, a direct real-space sum matches the Ewald form to $2\times10^{-7}$ with that term and misses by $0.43$ without it, both relative to $4\pi/\Omega$ divided by the mean test dielectric constant. The program also asserts that at $q=10^{-6}$ Å⁻¹ the difference of the Ewald sums for two directions equals the difference of the bare kernels to within $10^{-4}$ on the same scale.

The $2\times2$ determinant is

$$(T_z-x+y_z^2)(T_p-x+y_p^2)-y_z^2y_p^2=(T_z-x)(T_p-x)\left[1+\sum_\alpha\frac{y_\alpha^2}{T_\alpha-x}\right],$$

and the bracket is $\hat{\mathbf q}\cdot\varepsilon(x)\cdot\hat{\mathbf q}/A$. The secular equation is thus your condition with denominators cleared. Define $w_z=\varepsilon_z^\infty\cos^2\theta/A$ and $w_p=\varepsilon_p^\infty\sin^2\theta/A=1-w_z$:

$$w_z(L_z-x)(T_p-x)+w_p(L_p-x)(T_z-x)=0.\tag{2}$$

At $\theta=0$ the roots are $L_z$ and $T_p$, and at $90^\circ$ they are $L_p$ and $T_z$. So $T_z,L_z$ are A1(TO), A1(LO) and $T_p,L_p$ are E1(TO), E1(LO). The root $T_p$ at $\theta=0$ has $E=0$, and dividing by $T_p-x$ had discarded it.

### Location of the roots

Take the GaN ordering $T_z<T_p<L_z<L_p$. The condition reads $\tan^2\theta=-\varepsilon_z/\varepsilon_p$ and needs opposite signs. Each $\varepsilon_\alpha$ is negative only on $(T_\alpha,L_\alpha)$, so the signs differ only on $(T_z,T_p)$ and $(L_z,L_p)$. Each increases away from its pole, since $\varepsilon_\alpha'=\varepsilon^\infty_\alpha(L_\alpha-T_\alpha)/(T_\alpha-x)^2>0$. On $(T_z,T_p)$, $|\varepsilon_z|$ falls from infinity while $\varepsilon_p$ rises to infinity, so the ratio falls monotonically from $\infty$ to $0$. There is one root, moving from E1(TO) at $\theta=0$ down to A1(TO). On $(L_z,L_p)$, $\varepsilon_z$ rises from zero and $|\varepsilon_p|$ falls to zero, so the root climbs from A1(LO) to E1(LO). The TO-like branch is a cancellation between the terms $\varepsilon_z\cos^2\theta$ and $\varepsilon_p\sin^2\theta$ of opposite sign. For the GaN inputs below, where $(T_z,T_p)$ is narrow and far from $L_z$, both components are large, about $100$ in magnitude at $45^\circ$.

### Exact solution and Loudon's limit

Expand (2) with $w_z+w_p=1$: $x^2-(\bar L+\bar T)x+C=0$, where

$$\bar L=w_zL_z+w_pL_p,\qquad \bar T=w_zT_p+w_pT_z,\qquad C=w_zL_zT_p+w_pL_pT_z.$$

The product of the averages is $\bar L\bar T=w_z^2L_zT_p+w_zw_p(L_zT_z+L_pT_p)+w_p^2L_pT_z$. Since $w_z-w_z^2=w_p-w_p^2=w_zw_p$,

$$C-\bar L\bar T=w_zw_p(L_zT_p+L_pT_z-L_zT_z-L_pT_p)=-\kappa,\qquad \kappa=w_zw_p(L_p-L_z)(T_p-T_z).$$

Equation (2) is therefore $(x-\bar L)(x-\bar T)=\kappa$. With $G=\bar L-\bar T$, both $x=\bar L+\delta$ and $x=\bar T-\delta$ turn it into $\delta(\delta+G)=\kappa$, and the root that vanishes with $\kappa$ for $G>0$ gives

$$x_+=\bar L+\delta,\qquad x_-=\bar T-\delta,\qquad \delta=\tfrac12\left[\sqrt{G^2+4\kappa}-G\right].\tag{3}$$

The sum $x_++x_-=\bar L+\bar T$ is exact. Expanding the square root for $\kappa\ll G^2$ gives $\delta=\kappa/G-\kappa^2/G^3+\dots$. To leading order $\delta$ is $w_zw_p$ times the product of the two anisotropy splittings over the LO-TO gap $G$, and for $G>0$ it vanishes if either splitting does. For the GaN ordering $\kappa\ge0$, so $\delta=\kappa/(G+\delta)\le\kappa/G$. With $w_zw_p\le1/4$, $\bar L\ge L_z$ and $\bar T\le T_p$ this yields the bound $0\le\delta\le(L_p-L_z)(T_p-T_z)/[4(L_z-T_p)]$.

The weights differ from the plain ones by $w_z-\cos^2\theta=\cos^2\theta\,(\varepsilon_z^\infty-A)/A=\cos^2\theta\sin^2\theta\,(\varepsilon^\infty_z-\varepsilon^\infty_p)/A$. Dropping $\delta$ and this difference gives Loudon's forms:

$$\omega_{\rm QLO}^2\simeq\omega^2_{A_1(\rm LO)}\cos^2\theta+\omega^2_{E_1(\rm LO)}\sin^2\theta,\qquad \omega_{\rm QTO}^2\simeq\omega^2_{E_1(\rm TO)}\cos^2\theta+\omega^2_{A_1(\rm TO)}\sin^2\theta.$$

The roles of A1 and E1 are swapped because a displacement across $\mathbf q\parallel c$ lies in the plane. For isotropic $\varepsilon^\infty$ and $\kappa>0$ the interpolation lies below the upper branch and above the lower one. The program asserts that (3) reproduces the diagonalised $12\times12$ dynamical matrix from $0$ to $90^\circ$ at random azimuth, and the bracketed roots of $\hat{\mathbf q}\cdot\varepsilon\cdot\hat{\mathbf q}$ at intermediate angles.

### Numbers

The inputs are rough two-figure sizes of measured GaN values: $\hbar\omega=0.066$, $0.069$, $0.091$, $0.092$ eV for A1(TO), E1(TO), A1(LO), E1(LO), isotropic $\varepsilon^\infty\approx5.3$, $a\approx3.2$ Å, $c\approx5.2$ Å. The extra digits below resolve differences within this model. In particular $\delta$ is proportional to an LO splitting that is a difference of two rough numbers, so for real GaN it indicates a size only. The errors of Loudon's forms quoted below also rest on the isotropic $\varepsilon^\infty$. A 2% difference between $\varepsilon^\infty_z$ and $\varepsilon^\infty_p$ shifts the weights by $0.005$ at $45^\circ$, which moves $x_-$ by $0.005\,(T_p-T_z)\approx2\times10^{-6}$ eV², about 40% of $\delta$. With $x=(\hbar\omega)^2$, $T_z=4.356$, $T_p=4.761$, $L_z=8.281$, $L_p=8.464$ in $10^{-3}$ eV². With $\Omega=46.1$ Å$^3$ and $\mu=11.66$ amu these imply $Z_z=2.72$ and $Z_p=2.64$, and $\varepsilon_z(0)=5.3\times8.281/4.356=10.08$, $\varepsilon_p(0)=9.42$.

At $45^\circ$, $w_z=w_p=1/2$:

- $\bar L=8.3725\times10^{-3}$, $\bar T=4.5585\times10^{-3}$, $G=3.814\times10^{-3}$ eV².
- $\kappa=\frac14(1.83\times10^{-4})(4.05\times10^{-4})=1.853\times10^{-8}$ eV⁴, and $\kappa/G^2=1.27\times10^{-3}$.
- $\kappa/G=4.858\times10^{-6}$ and $\delta=4.852\times10^{-6}$ eV², under the bound of $5.26\times10^{-6}$ eV².
- $x_+=8.37735\times10^{-3}$ eV², so $\hbar\omega_+=0.091528$ eV (738.2 cm⁻¹).
- $x_-=4.55365\times10^{-3}$ eV², so $\hbar\omega_-=0.067481$ eV (544.3 cm⁻¹).

At $x_+$ the components are $\varepsilon_z=-\varepsilon_p=0.127$, and at $x_-$ they are $\varepsilon_p=-\varepsilon_z=99.95$. Energies in eV:

| $\theta$ | QLO, eq. (3) | Loudon | QTO, eq. (3) | Loudon |
|---|---|---|---|---|
| 0° | 0.091000 | 0.091000 | 0.069000 | 0.069000 |
| 15° | 0.091074 | 0.091067 | 0.068794 | 0.068803 |
| 30° | 0.091272 | 0.091251 | 0.068235 | 0.068262 |
| 45° | 0.091528 | 0.091501 | 0.067481 | 0.067517 |
| 60° | 0.091770 | 0.091751 | 0.066736 | 0.066763 |
| 75° | 0.091940 | 0.091933 | 0.066197 | 0.066205 |
| 90° | 0.092000 | 0.092000 | 0.066000 | 0.066000 |

To first order the error in frequency is $\pm\delta/2\omega$. On a one-degree grid the largest exact-minus-Loudon values are $+2.7\times10^{-5}$ eV ($+0.21$ cm⁻¹, 2.7% of the A1-E1 LO span) and $-3.6\times10^{-5}$ eV ($-0.29$ cm⁻¹, 1.2% of the TO span), both at $44^\circ$. The offset from $45^\circ$ follows from maximising $\sigma(1-\sigma)/(G\omega)$ in $\sigma=\sin^2\theta$. Near $\sigma=1/2$ the logarithmic derivative of the numerator is $-8(\sigma-\frac12)$. That of $G$ is $(1.83+4.05)/38.14=0.154$, and that of $\omega$ is $+0.011$ (LO) or $-0.044$ (TO). Hence $\sigma-\frac12\approx-0.02$ or $-0.014$, and since $d\sigma/d\theta=1$ at $45^\circ$, this is about one degree. Halving both anisotropies divides the QLO error in $x$ by $3.996$, as a second-order term requires.

Interpolating $\omega$ instead of $\omega^2$ lowers both estimates, because a mean lies below the root mean square. At $45^\circ$ this worsens QLO slightly ($+2.8\times10^{-5}$ eV) and improves QTO ($-1.9\times10^{-5}$ eV). That improvement is a partial cancellation against $\delta$ which depends on $\kappa>0$.

### Polarisation

From $\mathbf E\parallel\mathbf q$, $Q_\alpha\propto Z_\alpha\hat q_\alpha/(T_\alpha-x)$. For QLO at $45^\circ$, $Q_p/Q_z=(2.642\times4.021)/(2.720\times3.616)=1.080$, using $x_+-T_z$ and $x_+-T_p$. The displacement is tilted $2.2^\circ$ from $\mathbf q$ towards the plane, with longitudinal weight $0.9985$. The $2\times2$ matrix is symmetric, so QTO is orthogonal to QLO and has weight $0.0015$. For unit amplitude $|E|^{-2}=\sum_\alpha z_\alpha^2\hat q_\alpha^2/(T_\alpha-x)^2$. QTO sits close to both poles, and its field is $0.053$ of the QLO field.

### Where it fails

*Retardation.* Multiplying (1) by $(T_z-x)(T_p-x)$ gives $A(x-x_+)(x-x_-)=x\,\varepsilon_z^\infty\varepsilon_p^\infty(L_z-x)(L_p-x)/(c_0q)^2$. Linearising the left side at a root,

$$\Delta x_\pm=\frac{x_\pm\,\varepsilon_z^\infty\varepsilon_p^\infty(L_z-x_\pm)(L_p-x_\pm)}{(c_0q)^2A\,(x_\pm-x_\mp)},$$

which the program tests against the Maxwell determinant at $45^\circ$. For a chosen $q=0.005$ Å⁻¹ ($\hbar c_0q=9.87$ eV) the shifts are $-5.4\times10^{-9}$ eV for QLO, small because $x_+$ lies between $L_z$ and $L_p$, and $-7.0\times10^{-6}$ eV for QTO, about a fifth of Loudon's error. The shift grows as $1/q^2$, and for QTO the linearisation fails as $c_0q$ comes down to a few times $\omega$. For $0<\theta<90^\circ$, left side minus right side of the cleared equation is positive at $x=0$, negative at $x_-$ and at $L_z$, and positive at $x_+$. So QLO stays between $L_z$ and $x_+$ at every $q$, while QTO lies in $(0,x_-)$ and becomes a polariton whose frequency goes to zero with $q$.

*Anisotropic $\varepsilon^\infty$.* With $\Delta w=w_z-\cos^2\theta$, exact minus plain Loudon is $\delta-\Delta w(L_p-L_z)$ for $x_+$ and $\Delta w(T_p-T_z)-\delta$ for $x_-$. An invented case, $\varepsilon_z^\infty=5.5$ and $\varepsilon^\infty_p=5.0$ with the same frequencies, has $\Delta w=0.0238$ at $45^\circ$. For QLO the plain value $0.091501$ eV is nearer the exact $0.091504$ than the weighted $\sqrt{\bar L}=0.091478$, because $0.0238\times1.83\times10^{-4}=4.4\times10^{-6}$ eV² nearly cancels $\delta$. With the opposite sign of $\Delta w$ the two terms would add. For QTO the error changes sign: exact $0.067552$, plain $0.067517$, weighted $0.067588$ eV.

*Dominant anisotropy.* Equation (2) can be paired the other way, with $X_1=w_zL_z+w_pT_z$ and $X_2=w_zT_p+w_pL_p$. The sum is again $\bar L+\bar T$, and the same algebra gives $C-X_1X_2=w_zw_p(L_zT_p+L_pT_z-L_zL_p-T_zT_p)$, so

$$(x-X_1)(x-X_2)=w_zw_p(L_z-T_z)(L_p-T_p).$$

When the LO-TO splittings are small against $|X_2-X_1|$, each branch keeps its A1 or E1 polarisation and runs between LO and TO. For an invented crystal with A1 at $0.040$, $0.045$ eV and E1 at $0.069$, $0.072$ eV, $\kappa/G^2=13.9$ at $45^\circ$. The exact roots are $0.0706$ and $0.0424$ eV. The quasi-LO and quasi-TO forms give $0.0600$ and $0.0564$ eV, while $\sqrt{X_2}$ and $\sqrt{X_1}$ give $0.0705$ and $0.0426$ eV.

## Computed results

```
inputs (rough): A1TO 0.066 A1LO 0.091 E1TO 0.069 E1LO 0.092 eV
inputs (rough): eps_inf 5.3, a 3.2 A, c 5.2 A; ideal u 0.375
masses Ga 69.723 N 14.007 amu, mu 11.6638 amu, Omega 46.114 A^3
Tz 4.3560e-03 Lz 8.2810e-03 Tp 4.7610e-03 Lp 8.4640e-03 eV^2
Lp-Lz 1.8300e-04, Tp-Tz 4.0500e-04, Lz-Tp 3.5200e-03 eV^2
Born charges Zz 2.720 e, Zp 2.642 e
static eps: z 10.076, p 9.422
dipole sum rel. mismatch: with G=0 1.9e-07, without 0.43
theta(deg)  QLO exact, Loudon   QTO exact, Loudon (eV)
  0  0.091000 0.091000  0.069000 0.069000
 15  0.091074 0.091067  0.068794 0.068803
 30  0.091272 0.091251  0.068235 0.068262
 45  0.091528 0.091501  0.067481 0.067517
 60  0.091770 0.091751  0.066736 0.066763
 75  0.091940 0.091933  0.066197 0.066205
 90  0.092000 0.092000  0.066000 0.066000
45 deg: Lb 8.372500e-03 Tb 4.558500e-03 G 3.814000e-03 eV^2
45 deg: kappa 1.85287e-08 eV^4, kappa/G^2 1.2738e-03
45 deg: delta 4.85192e-06, kappa/G 4.85809e-06, bound 5.26385e-06 eV^2
45 deg: x+ 8.377352e-03, x- 4.553648e-03 eV^2
45 deg: QLO 0.091528 eV = 738.22 cm^-1
45 deg: QTO 0.067481 eV = 544.27 cm^-1
45 deg: at QLO eps_z 0.1270, eps_p -0.1270
45 deg: at QTO eps_z -99.9502, eps_p 99.9502
max exact-Loudon QLO +2.655e-05 eV = +0.214 cm^-1 at 44 deg, 2.66% of span
max exact-Loudon QTO -3.597e-05 eV = -0.290 cm^-1 at 44 deg, 1.20% of span
45 deg: exact - linear-in-omega: QLO +2.788e-05, QTO -1.928e-05 eV
error ratio on halving both anisotropies 3.9962
45 deg: QLO tilt of u from q 2.205 deg, longitudinal weight 0.99852
45 deg: QTO longitudinal weight 0.00148
45 deg: field ratio |E_QTO/E_QLO| 0.0531
retardation q 0.005 1/A, hbar c q 9.866 eV
retardation shift QLO -5.44e-09 eV, QTO -7.00e-06 eV
variant ez 5.5 ep 5.0, 45 deg: wz 0.52381, wz-cos^2 0.02381
  QLO exact 0.091504 weighted 0.091478 plain 0.091501 eV
  QTO exact 0.067552 weighted 0.067588 plain 0.067517 eV
variant A1TO 0.040 A1LO 0.045 E1TO 0.069 E1LO 0.072 eV, eps 5.3
  45 deg: kappa/G^2 13.89
  upper exact 0.07062 QLO form 0.06004 other pairing 0.07052 eV
  lower exact 0.04241 QTO form 0.05640 other pairing 0.04257 eV
```
